# Depletion width of a doped sheet beside a coplanar metal

**Q.** In a bulk Schottky contact I integrate Poisson's equation in one dimension and get a width growing as the square root of the voltage. A doped monolayer touching a metal film edge to edge looks like the same problem in a thinner body. Why not reuse that formula?

**A.** Because the field lines leave the layer. A donor in a sheet sends its flux into the dielectric above and below, and much of it reaches the metal by an arc. The problem must be solved in the plane perpendicular to the edge.

Take a metal film of zero thickness on $z=0$, $x<0$, and a sheet of zero thickness on $z=0$, $x>0$, with $N$ ionized donors per unit area. Nothing depends on $y$. One dielectric of absolute permittivity $\varepsilon$ fills all space, and there is no gate. The metal is at potential $\phi=0$ and the interior of the sheet at $\phi=V>0$, where $V$ includes both the built-in drop and any reverse bias. The elementary charge is $e>0$. Electrons have left the strip $0<x<W$ completely, so its areal charge is $\sigma=eN$. We want $W$.

**Q.** And beyond $W$ the sheet is neutral, so it carries no charge?

**A.** That cannot be combined with treating it as a conductor. A conductor facing another one at a different potential carries surface charge. What "perfect conductor" means here is that the undepleted sheet is an equipotential, $\phi=V$. Its electron density $n(x)$ adjusts to whatever this requires, with $\sigma=e(N-n)$ and $n\ge 0$. Neutrality is then approached far away. The idealization needs $eV\gg k_BT$, and its thermal error is estimated below.

**Q.** So the charge is known in the gap and the potential is known elsewhere. How do you handle such mixed conditions?

**A.** With a complex field. Since $\phi$ is even in $z$, $E_z$ is odd, and Gauss's law across the plane gives

$$E_z(x,0^+)=\frac{\sigma(x)}{2\varepsilon}.$$

Above the plane, $\partial_xE_x+\partial_zE_z=0$ and $\partial_xE_z=\partial_zE_x$. These are the Cauchy–Riemann equations for

$$F(\zeta)=E_x-iE_z,\qquad \zeta=x+iz,$$

so $F$ is analytic for $z>0$. Write $s=eN/(2\varepsilon)$ and $G=F+is$. On the real axis, approached from above,

$$G=E_x+\frac{i(eN-\sigma)}{2\varepsilon}.$$

In the gap $\sigma=eN$, so $G=E_x$ is real. On both conductors $E_x=0$, so $G$ is imaginary. On the undepleted sheet in particular, $G=ien/(2\varepsilon)$.

**Q.** Real on one interval and imaginary on the rest. How does that fix the function?

**A.** Multiply by a square root that has the same pattern. Let $R=\sqrt{\zeta}\,\sqrt{W-\zeta}$, with both roots positive in the gap and continued through the upper half-plane. Then

$$R=\begin{cases} i\sqrt{|x|(W+|x|)}, & x<0,\\ \sqrt{x(W-x)}, & 0<x<W,\\ -i\sqrt{x(x-W)}, & x>W,\end{cases}$$

and $R\to-i\zeta$ at large $|\zeta|$. The product $P=GR$ is real on the whole axis, so the reflection $P(\zeta^*)=P(\zeta)^*$ continues it to the lower half-plane. The points $0$ and $W$ could still be poles of $P$. A pole there would make the field grow as distance$^{-3/2}$, whose electrostatic energy diverges, so $P$ has no singularity at all.

At infinity the field vanishes, $F\to0$ and $G\to is$, hence $P\to is(-i\zeta)=s\zeta$. An entire function with this growth is a polynomial of degree one, $P=s\zeta+b$ with $b$ real. Writing $b=-sW-A$ and dividing by $R$,

$$G=-s\sqrt{\frac{W-\zeta}{\zeta}}-\frac{A}{R}.$$

**Q.** You have one free constant too many. For any $W$ I could choose $A$ to obtain the voltage I want.

**A.** You could. In the gap

$$E_x=-s\sqrt{\frac{W-x}{x}}-\frac{A}{\sqrt{x(W-x)}}.$$

Substitute $x=W\sin^2\theta$, so that $dx=2W\sin\theta\cos\theta\,d\theta$. The two integrals needed are

$$\int_0^W\!\sqrt{\frac{W-x}{x}}\,dx=2W\!\int_0^{\pi/2}\!\cos^2\theta\,d\theta=\frac{\pi W}{2},\qquad \int_0^W\!\frac{dx}{\sqrt{x(W-x)}}=2\!\int_0^{\pi/2}\!d\theta=\pi .$$

Since $V=-\int_0^WE_x\,dx$,

$$V=\frac{\pi eNW}{4\varepsilon}+\pi A .$$

Electrostatics alone accepts every pair $(W,A)$ on this line. The electrons do not. For $x>W$ we have $1/R=i/\sqrt{x(x-W)}$, and $G=ien/(2\varepsilon)$ gives

$$n(x)=N\sqrt{1-\frac Wx}-\frac{2\varepsilon A}{e\sqrt{x(x-W)}} .$$

If $A>0$, the second term wins just beyond $W$ and $n$ is negative. The strip was assumed too short, and the conductor is asked for more positive charge than its donors can supply.

If $A<0$, look at the gap side. There $d\phi/dx=-E_x$ is negative close to $W$, because the $A$ term diverges while the other vanishes. The potential therefore comes down to $V$ from above as $x\to W$. An electron has energy $-e\phi$, so electrons from the sheet would flow into that part of the gap. The strip was assumed too long.

The remaining choice is $A=0$, and so

$$\boxed{W=\frac{4\varepsilon V}{\pi eN}}$$

**Q.** You removed the singularity at $W$ but kept one at $x=0$, where your field still diverges. Is that consistent?

**A.** The two edges obey different rules. The sheet's positive charge cannot exceed $eN$. The metal has no such limit within this model, so the usual inverse-square-root singularity of a thin conducting edge may remain. On $x<0$ the solution gives

$$G=is\sqrt{\frac{W+|x|}{|x|}}\quad\Rightarrow\quad \sigma(x)=eN\left[1-\sqrt{1+\frac{W}{|x|}}\right],$$

which is negative, as it should be opposite positive donors. This $\sigma$ is the sum over both faces of the film. The metal contains no donors; $eN$ appears because it sets the scale of the field.

**Q.** What does the potential look like inside the strip?

**A.** With $A=0$, integrate $d\phi/dx=s\sqrt{(W-x)/x}$ using the same substitution, now up to $\theta=\arcsin\sqrt{x/W}$. Since $2W\int_0^\theta\cos^2\theta'd\theta'=W(\theta+\sin\theta\cos\theta)$,

$$\phi(x)=\frac{eN}{2\varepsilon}\left[\sqrt{x(W-x)}+W\arcsin\sqrt{\frac xW}\right].$$

Near the metal this rises as $\sqrt{x}$, so most of the drop lies in the first half of the strip. At $x=W/2$ the bracket is $W(1/2+\pi/4)$, and $\phi=V(1/2+1/\pi)\approx0.82\,V$.

**Q.** Why is $W$ linear in $V$, when the bulk width goes as $\sqrt V$?

**A.** In one-dimensional bulk depletion the field grows with the charge per area passed through, $eN_3W$ for a volume density $N_3$, so $V\propto W^2$. For a sheet the field scale is $eN/(2\varepsilon)$ whatever the width. Lengthening the strip stretches the same field pattern, and $V\propto W$.

**Q.** How neutral is the rest of the sheet, then?

**A.** With $A=0$ the density is $n=N\sqrt{1-W/x}$. It reaches $N/2$ at $x=4W/3$, $0.71N$ at $2W$ and $0.95N$ at $10W$. Far away,

$$\sigma=e(N-n)\simeq\frac{eNW}{2x}=\frac{2\varepsilon V}{\pi x}.$$

The last form does not contain $N$. It is the charge of two coplanar conducting half-planes held at a difference $V$: there the potential is $V\vartheta/\pi$, with $\vartheta$ the angle measured from the metal, the field at the surface is $V/(\pi x)$, and two faces contribute $2\varepsilon V/(\pi x)$. Its integral grows logarithmically with the length of the sheet. The depletion width is thus well defined, but the total charge, and with it the capacitance, depends on how long the sheet and the metal are.

**Q.** My metal is not a mathematical plane. Suppose it is thick.

**A.** Take the opposite limit, metal filling all of $x<0$. Each line of charge at $s'$ on the sheet now has an image of opposite sign at $-s'$. The field along the sheet is

$$E_x=\frac{1}{2\pi\varepsilon}\int_0^\infty\!\sigma\left[\frac1{x-s'}-\frac1{x+s'}\right]ds'=\frac{1}{2\pi\varepsilon}\int_0^\infty\!\frac{\sigma\,dt}{u-t},$$

where $t=s'^2$, $u=x^2$, and principal values are understood. In the variable $u$ this is the field of a charged half-line with nothing at $u<0$. Replacing $u$ by a complex $\tau$ in the upper half-plane defines an analytic function $\tilde F$, equal to $E_x-i\sigma/(2\varepsilon)$ on $u>0$. It must be real for $u<0$, have imaginary part $-s$ for $0<u<W^2$, be imaginary for $u>W^2$, and vanish at infinity. The function

$$\tilde F=-is-\frac{2s}{\pi}\,\mathrm{arccosh}\frac{W}{\sqrt\tau}$$

does all this:

- For $0<u<W^2$ the arccosh is real.
- For $u>W^2$ it equals $-i\arccos(W/x)$, so $\tilde F$ is imaginary. It vanishes as $x\to\infty$, where the arccosine tends to $\pi/2$.
- For $u<0$ it equals $\mathrm{arcsinh}(W/\sqrt{|u|})-i\pi/2$, whose imaginary part cancels $-is$.

Any other solution differs by a real multiple of $1/\sqrt{W^2-\tau}$, by the same reflection argument, and that term is excluded at the depletion edge as before. Hence $d\phi/dx=(2s/\pi)\,\mathrm{arccosh}(W/x)$. Integrating by parts, with vanishing boundary terms,

$$V=\frac{2s}{\pi}\int_0^W\!\frac{W\,dx}{\sqrt{W^2-x^2}}=\frac{2s}{\pi}\,\frac{\pi W}{2}=sW\quad\Rightarrow\quad W_{\rm thick}=\frac{2\varepsilon V}{eN}.$$

This is larger than the thin-film width by a factor $\pi/2$, at fixed $V$, $N$ and $\varepsilon$. The additional metal screens the donors, so more of them must be uncovered to produce the same potential.

**Q.** Give me numbers for something real.

**A.** Consider a lightly doped MoS$_2$ monolayer buried in thick SiO$_2$. The inputs are rough: relative permittivity 3.9, $N=10^{11}\ \mathrm{cm^{-2}}=10^{15}\ \mathrm{m^{-2}}$, $V=1$ V and 300 K. Then

$$W=\frac{4\times3.9\times8.854\times10^{-12}\times1}{\pi\times1.602\times10^{-19}\times10^{15}}\ \mathrm m=2.74\times10^{-7}\ \mathrm m\approx 270\ \mathrm{nm}.$$

The mean field $V/W$ is 0.036 MV/cm. At mid-strip the field is $eN/(2\varepsilon)=0.023$ MV/cm, and 10 nm from the metal it is 0.12 MV/cm. For thick metal the width would be 430 nm.

**Q.** At 300 K electrons do not stop at a sharp line. How far does that spoil the result?

**A.** The edge is softer than one might guess. Deep in the sheet the thermal screening length is $2\varepsilon k_BT/(e^2N)=11$ nm, small beside $W$. At the edge, however, the field vanishes and the potential is flat. For $x$ slightly below $W$, integrating $s\sqrt{(W-x)/W}$ gives $V-\phi\simeq\tfrac23s(W-x)^{3/2}/\sqrt W$. With $s=2V/(\pi W)$, this equals $k_BT/e$ at

$$\frac{W-x}{W}=\left(\frac{3\pi k_BT}{4eV}\right)^{2/3}\approx0.15,$$

using $k_BT=25.85$ meV. Electrons therefore spill some 40 nm into the strip.

To go further I solved the thin-metal problem numerically with $n=N\exp[e(\phi-V)/k_BT]$. The sheet was cut into narrow strips of uniform charge, their potentials were taken from the Green function of a grounded half-plane, and the nonlinear equations were solved by Newton iteration. At $x=W$ the density is $0.25N$ instead of zero. The half-density point hardly moves, from $1.334W$ to $1.340W$ on the same grid. So $W$ remains a good measure of where the electrons recover, but not a place where they vanish. Boltzmann statistics suffice here: for a mass of $0.5\,m_e$ and fourfold spin and valley degeneracy, $N$ is about 1% of the density of states times $k_BT$.

**Q.** And the diverging field at the metal? Surely electrons tunnel through there, and your depleted strip fills up.

**A.** That needs an estimate. Let the barrier from the metal Fermi level to the band edge be 0.5 eV. If the donors are fully ionized in the sheet interior too, the Fermi level there lies 0.12 eV below the band edge, so the built-in drop is 0.38 V and the other 0.62 V is reverse bias.

I took the barrier energy $0.5\ \mathrm{eV}-e\phi(x)-e^2/(16\pi\varepsilon x)$. The last term is the image energy for a planar metal wall, which overstates the attraction of a thin film. It lowers the top of the barrier, together with the field, by 0.15 eV. With the WKB transmission $T(E)$ through this profile, the current per width is

$$J=\frac{4e}{h}\,\frac{\sqrt{2\pi mk_BT}}{h}\int_0^\infty e^{-E/k_BT}\,T(E)\,dE,$$

where $E$ is measured from the metal Fermi level, the factor 4 is the degeneracy, and the square root counts thermally occupied transverse modes. Numerical integration gives about 1.5 nA/µm, roughly two thirds of it carried thermally over the top of the barrier and the rest by tunneling. WKB neglects reflection above so narrow a barrier, so only the order of magnitude is meaningful. For a rough mobility of 30 cm²/Vs the drift speed at mid-strip is $7\times10^5$ cm/s, so this current puts only about $10^{-3}N$ electrons there. With the same mobility it causes a drop of 3 mV per micrometre in the undepleted sheet. For these inputs the strip stays depleted, and the sheet is close to an equipotential over a few micrometres. In a much longer sheet the ohmic drop must be included. Since the current depends exponentially on the barrier, a lower barrier or heavier doping needs a new estimate.

The field value within about a nanometre of the metal should not be trusted. The sheet's own in-plane polarizability smooths the field over roughly $\varepsilon_{\rm in}d/(2\varepsilon_r)\approx1$ nm, for an in-plane permittivity $\varepsilon_{\rm in}\approx15$, a thickness $d\approx0.65$ nm and $\varepsilon_r=3.9$. The top of the barrier lies only about 2 nm from the metal, so this smoothing can change the leakage by a factor of a few.

**Q.** Which of your assumptions would a fabricated device break first?

**A.** That depends on the device, but check the geometry first. A metal that overlaps the sheet instead of ending beside it is not covered here. For an edge contact of finite thickness, centred on the sheet, the width lies between the 270 and 430 nm of the two limits. Films tens of nanometres thick are close to the thin one: in this example, a numerical solution gives a width about 7% above the thin-film value for a thickness of 30 nm, and about 16% above it for 100 nm. If the upper SiO$_2$ is replaced by air, the even potential still solves the problem, but Gauss's law contains $\varepsilon_1+\varepsilon_2$ instead of $2\varepsilon$. The relative permittivity becomes $(3.9+1)/2=2.45$, and $W$ falls by 37%. A gate intercepts field lines, and not only when it is close. At a distance $D$ and at the metal's potential, it induces a charge $\varepsilon V/D$ per area on the far part of the sheet, which is a fraction $\pi W/(4D)$ of $eN$. The formula therefore needs $D\gg W$. Solved numerically with such a gate, the strip is wider than the formula says by about 30% at $D=2W$ and 4% at $D=10W$, where $W$ is the width without a gate.

Next come traps, in the layer or at the SiO$_2$ interface. Those that give up electrons in the strip leave more charge there than the loss of mobile electrons alone. Their density can exceed the $10^{11}\ \mathrm{cm^{-2}}$ assumed here, and $W$ is then shorter than the mobile carrier density would suggest.

The doping matters too. Every donor was taken as ionized, in the interior as well as in the strip. A donor inside the monolayer can bind its electron by a few tenths of an eV, and at 300 K most such donors would then be occupied in the interior. The mobile density there would be far below $N$, and the thermal and leakage estimates above would have to be redone. The donors were also treated as a smooth background. A square of side $W$ holds $NW^2=75$ donors here, and if they are placed at random that number fluctuates by 12%, so the edge should wander by an amount of that order. Because $NW^2\propto V^2/N$ at fixed $\varepsilon$, ten times the doping at the same voltage leaves 7 or 8 donors in such a square, whose side is then 27 nm. There the formula gives a scale for the depletion, not the position of a straight edge.
